# Bands and conductance of a Rashba wire in an axial field: a numerical check

```python
"""Rashba wire along x with a Zeeman field along x.

H(k) = hbar^2 k^2/(2m) + alpha k sigma_y + B sigma_x
B is half the Zeeman splitting, E_so = m alpha^2/(2 hbar^2).
Result under test: for 0 < B < 2 E_so and reflectionless contacts
(smooth ones need not be so below the gap) the conductance in e^2/h is
2 for E_min < E < -B, 1 for -B < E < B, and 2 for E > B,
where E_min = -E_so - B^2/(4 E_so).
Energies are in meV, lengths in nm, wave numbers in 1/nm.
"""
import numpy as np
from scipy import constants as const

SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]], dtype=complex)
ID = np.eye(2, dtype=complex)

mass_ratio = 0.05
alpha = 100.0
B = 1.0
g_factor = 10.0
temperature = 4.0

kin = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e21
E_so = alpha**2 / (4 * kin)
k_so = alpha / (2 * kin)
kT = const.k * temperature / const.e * 1e3
field = 2 * B * 1e-3 * const.e / (
    g_factor * const.physical_constants["Bohr magneton"][0])
G0 = const.e**2 / const.h * 1e6


def hamiltonian(k, zeeman, direction=SX):
    k = np.asarray(k, dtype=float)[..., None, None]
    return kin * k**2 * ID + alpha * k * SY + zeeman * direction


def count_right_movers(bands, energy):
    """Upward crossings of the energy along increasing k."""
    return int(np.sum((bands[:-1] < energy) & (bands[1:] >= energy)))


def kinetic_roots(energy, zeeman):
    """Roots X = hbar^2 k^2/(2m) of the secular equation."""
    disc = 4 * E_so**2 + 4 * E_so * energy + zeeman**2
    if disc < 0:
        return np.array([])
    centre = energy + 2 * E_so
    return np.array([centre - np.sqrt(disc), centre + np.sqrt(disc)])


# Band formula and extrema against diagonalization
k_grid = np.linspace(-0.3, 0.3, 4001)
bands = np.linalg.eigvalsh(hamiltonian(k_grid, B))
root = np.sqrt(alpha**2 * k_grid**2 + B**2)
formula = np.stack([kin * k_grid**2 - root, kin * k_grid**2 + root], axis=1)
assert np.allclose(bands, formula, atol=1e-9)
E_min = -E_so - B**2 / (4 * E_so)
k_min = np.sqrt(4 * E_so**2 - B**2) / alpha
assert abs(bands[:, 0].min() - E_min) < 1e-4
assert abs(abs(k_grid[np.argmin(bands[:, 0])]) - k_min) < 2e-4
assert abs(bands[:, 1].min() - B) < 1e-9

# Mode count from the roots against counting on diagonalized bands,
# for a weak field and for one above the limit 2 E_so
B_strong = 8.0
assert B < 2 * E_so < B_strong
sequences = {}
for zeeman in (B, B_strong):
    levels = np.linalg.eigvalsh(hamiltonian(k_grid, zeeman))
    counts = []
    for energy in np.linspace(-10.03, 12.0, 200):
        counted = count_right_movers(levels, energy)
        assert counted == int(np.sum(kinetic_roots(energy, zeeman) > 0))
        if not counts or counts[-1] != counted:
            counts.append(counted)
    sequences[zeeman] = counts
assert sequences[B] == [0, 2, 1, 2]
assert sequences[B_strong] == [0, 1, 2]

# Field along the Rashba axis: no return from two modes to one
levels_y = np.linalg.eigvalsh(hamiltonian(k_grid, B, SY))
sequence_y = []
for energy in np.linspace(-10.03, 12.0, 200):
    counted = count_right_movers(levels_y, energy)
    expected = int(energy > -E_so - B) + int(energy > -E_so + B)
    assert counted == expected
    if not sequence_y or sequence_y[-1] != counted:
        sequence_y.append(counted)
assert sequence_y == [0, 1, 2]

# Spins of the two propagating states at the gap centre
roots_mid = kinetic_roots(0.0, B)
k_outer = np.sqrt(roots_mid[1] / kin)
kappa = np.sqrt(-roots_mid[0] / kin)
right = np.linalg.eigh(hamiltonian(k_outer, B))[1][:, 0]
left = np.linalg.eigh(hamiltonian(-k_outer, B))[1][:, 0]
spin_y = np.vdot(right, SY @ right).real
spin_x = np.vdot(right, SX @ right).real
spin_y_left = np.vdot(left, SY @ left).real
overlap = abs(np.vdot(left, right))**2
norm = np.sqrt(alpha**2 * k_outer**2 + B**2)
assert abs(spin_y + alpha * k_outer / norm) < 1e-9
assert abs(spin_x + B / norm) < 1e-9
assert abs(overlap - (B / norm)**2) < 1e-9

# Lattice scattering: field-free Rashba leads, Zeeman field in the wire
spacing = 2.0
hop = kin / spacing**2
U = -hop * ID - 1j * alpha / (2 * spacing) * SY
U_dag = U.conj().T
hop_eff = np.sqrt(hop**2 + (alpha / (2 * spacing))**2)


def transmission(energies, profile):
    """Total transmission from the recursive retarded Green function."""
    energies = np.asarray(energies, dtype=float)
    q = np.arccos((2 * hop - energies) / (2 * hop_eff))
    sigma = (-hop_eff * np.exp(1j * q))[:, None, None] * ID
    gamma = 2 * hop_eff * np.sin(q)
    e_mat = energies[:, None, None] * ID
    across = None
    g = None
    last = len(profile) - 1
    for site, zeeman in enumerate(profile):
        inverse = e_mat - 2 * hop * ID - zeeman * SX
        inverse = inverse - (sigma if site == 0 else U_dag @ g @ U)
        if site == last:
            inverse = inverse - sigma
        g = np.linalg.inv(inverse)
        across = g if site == 0 else across @ U @ g
    return gamma**2 * np.sum(np.abs(across)**2, axis=(1, 2))


ramp_length, flat_length = 600.0, 1000.0
s = (np.arange(int(ramp_length / spacing)) + 0.5) * spacing / ramp_length
ramp = B * s**3 * (10 - 15 * s + 6 * s**2)
flat = np.full(int(flat_length / spacing), B)
smooth_profile = np.concatenate([ramp, flat, ramp[::-1]])
test_energies = np.array([-2.5, -2.0, -1.5, -0.5, 0.0, 0.5, 1.5, 2.0, 3.0])
T_smooth = transmission(test_energies, smooth_profile)
modes = np.array([np.sum(kinetic_roots(e, B) > 0) for e in test_energies])
assert np.all(np.abs(T_smooth - modes) < 0.02), T_smooth
T_no_field = transmission(test_energies, np.zeros(len(smooth_profile)))
assert np.allclose(T_no_field, 2.0, atol=1e-6)

# Short wires with abrupt ends; the estimate drops the kinetic term
# and weak scattering into the outer modes, hence the tolerance
lengths = np.array([50.0, 100.0, 200.0, 400.0])
T_short = np.array([
    transmission([0.0], np.full(int(L / spacing), B))[0] for L in lengths])
T_estimate = 1 + 1 / np.cosh(B * lengths / alpha)**2
assert np.all(np.abs(T_short - T_estimate) < 0.05), (T_short, T_estimate)


# Thermal average: formula against quadrature over counted modes
def occupation(edge, mu):
    return 1 / (1 + np.exp((edge - mu) / kT))


G_thermal = 2 * occupation(E_min, 0) - occupation(-B, 0) + occupation(B, 0)
dE = 0.005
e_mid = np.arange(-6.0, 6.0, dE) + dE / 2
weight = 1 / (4 * kT * np.cosh(e_mid / (2 * kT))**2)
mode_count = np.array([count_right_movers(bands, e) for e in e_mid])
G_quadrature = np.sum(weight * mode_count) * dE
assert abs(G_thermal - G_quadrature) < 2e-3

print(f"Effective mass: {mass_ratio:.2f} m_e")
print(f"Rashba constant alpha: {alpha:.0f} meV nm")
print(f"Zeeman energy B: {B:.2f} meV; full gap 2B: {2*B:.2f} meV")
print(f"Magnetic field for g = {g_factor:.0f}: {field:.2f} T")
print(f"hbar^2/(2m): {kin:.1f} meV nm^2")
print(f"E_so: {E_so:.3f} meV; limit 2 E_so: {2*E_so:.3f} meV")
print(f"k_so: {k_so:.4f} 1/nm")
print(f"Lower band minimum E_min: {E_min:.3f} meV")
print(f"Position of minimum k_0: {k_min:.4f} 1/nm")
print(f"Gap edges at k=0: {-B:.2f} and {B:.2f} meV")
for energy in (-2.0, 0.0, 2.0):
    X = kinetic_roots(energy, B)
    n = int(np.sum(X > 0))
    ks = ", ".join(f"{np.sqrt(x / kin):.4f}" for x in X if x > 0)
    print(f"E = {energy:.1f} meV: roots X = {X[0]:.4f}, {X[1]:.4f} meV")
    print(f"  propagating |k| = {ks} 1/nm; modes = {n}")
    print(f"  conductance = {n} e^2/h = {n*G0:.2f} microsiemens")
print(f"Mid-gap decay constant: {kappa:.5f} 1/nm")
print(f"Mid-gap decay length: {1/kappa:.1f} nm; alpha/B: {alpha/B:.1f} nm")
print(f"Mid-gap right-mover <sigma_y>: {spin_y:.4f}")
print(f"Mid-gap right-mover <sigma_x>: {spin_x:.4f}")
print(f"Mid-gap left-mover <sigma_y>: {spin_y_left:.4f}")
print(f"Squared spin overlap of the two movers: {overlap:.5f}")
print(f"Smooth wire: ramps {ramp_length:.0f} nm, flat {flat_length:.0f} nm")
for energy, value in zip(test_energies, T_smooth):
    print(f"  E = {energy:.1f} meV: lattice transmission = {value:.4f}")
print("Abrupt wire at E = 0, lattice and estimate:")
for L, value, estimate in zip(lengths, T_short, T_estimate):
    print(f"  L = {L:.0f} nm: {value:.3f} and {estimate:.3f}")
print(f"k_B T at {temperature:.0f} K: {kT:.4f} meV")
print(f"Thermal mid-gap conductance: {G_thermal:.4f} e^2/h")
print(f"Same by quadrature: {G_quadrature:.4f} e^2/h")
print(f"Mode sequence, B = {B:.0f} meV along x: {sequences[B]}")
print(f"Mode sequence, B = {B_strong:.0f} meV along x: {sequences[B_strong]}")
print(f"Mode sequence, B = {B:.0f} meV along y: {sequence_y}")
print("PASS")
```

Printed output:

```
Effective mass: 0.05 m_e
Rashba constant alpha: 100 meV nm
Zeeman energy B: 1.00 meV; full gap 2B: 2.00 meV
Magnetic field for g = 10: 3.46 T
hbar^2/(2m): 762.0 meV nm^2
E_so: 3.281 meV; limit 2 E_so: 6.562 meV
k_so: 0.0656 1/nm
Lower band minimum E_min: -3.357 meV
Position of minimum k_0: 0.0649 1/nm
Gap edges at k=0: -1.00 and 1.00 meV
E = -2.0 meV: roots X = 0.3416, 8.7818 meV
  propagating |k| = 0.0212, 0.1074 1/nm; modes = 2
  conductance = 2 e^2/h = 77.48 microsiemens
E = 0.0 meV: roots X = -0.0758, 13.1992 meV
  propagating |k| = 0.1316 1/nm; modes = 1
  conductance = 1 e^2/h = 38.74 microsiemens
E = 2.0 meV: roots X = 0.1770, 16.9464 meV
  propagating |k| = 0.0152, 0.1491 1/nm; modes = 2
  conductance = 2 e^2/h = 77.48 microsiemens
Mid-gap decay constant: 0.00997 1/nm
Mid-gap decay length: 100.3 nm; alpha/B: 100.0 nm
Mid-gap right-mover <sigma_y>: -0.9971
Mid-gap right-mover <sigma_x>: -0.0758
Mid-gap left-mover <sigma_y>: 0.9971
Squared spin overlap of the two movers: 0.00574
Smooth wire: ramps 600 nm, flat 1000 nm
  E = -2.5 meV: lattice transmission = 2.0000
  E = -2.0 meV: lattice transmission = 2.0000
  E = -1.5 meV: lattice transmission = 1.9994
  E = -0.5 meV: lattice transmission = 1.0000
  E = 0.0 meV: lattice transmission = 1.0000
  E = 0.5 meV: lattice transmission = 1.0000
  E = 1.5 meV: lattice transmission = 1.9966
  E = 2.0 meV: lattice transmission = 2.0000
  E = 3.0 meV: lattice transmission = 2.0000
Abrupt wire at E = 0, lattice and estimate:
  L = 50 nm: 1.786 and 1.786
  L = 100 nm: 1.419 and 1.420
  L = 200 nm: 1.067 and 1.071
  L = 400 nm: 0.997 and 1.001
k_B T at 4 K: 0.3447 meV
Thermal mid-gap conductance: 1.1041 e^2/h
Same by quadrature: 1.1041 e^2/h
Mode sequence, B = 1 meV along x: [0, 2, 1, 2]
Mode sequence, B = 8 meV along x: [0, 1, 2]
Mode sequence, B = 1 meV along y: [0, 1, 2]
PASS
```
